# D4 charge scaling, EEQ charges and the charge-response gradient: a program that tests the result

```python
# Result under test (Hartree atomic units): D4-type charge scaling and its gradient.
#   alpha_A(iw) = sum_a W_a(CN_A) zeta(z_A,z_a) alpha_a(iw),  z = Z + q,
#   zeta = exp(b1*(1 - exp(gam*(1 - z_a/z)))),   E = -sum_{A<B} C6_AB Phi_AB(R).
#   EEQ charges: [[A,1],[1,0]] (q,lam) = (X,Q),  X = -chi + kappa*sqrt(CN').
#   Claim: dE/dR = (dE/dR at fixed q) + y.(dX/dR - dA/dR q),
#   with [[A,1],[1,0]] (y,mu) = (g,0), g = dE/dq, and mu = dE/dQ.
# CN: erf count with unlike-pair factor (weights W); CN': plain erf count (EEQ).
# Atom types L, M carry round model parameters. H / H- (TDHF) probe the
# frequency independence assumed for zeta.
import numpy as np
import mpmath as mp
from scipy.special import erf, erfc
from scipy.linalg import eigh, null_space
from scipy.integrate import solve_ivp
from scipy.optimize import minimize
from scipy.constants import physical_constants as pc
from pyscf import gto, ao2mo

EV_ANG = pc['Hartree energy in eV'][0] / (pc['Bohr radius'][0] * 1e10)
B1, B2, KCN, UNLIKE = 3.0, 6.0, 7.5, 0.9
S6, S8, A1, A2 = 1.0, 1.0, 0.4, 4.5
# refs: (CN_ref, q_ref, alpha0, omega0, number of Gaussians)
PAR = {
 'L': dict(Z=1, chi=1.0, J=-0.2, a=0.6, kap=0.10, rc=0.8, gam=1.0, rho=2.0,
           refs=[(0.0, 0.0, 5.0, 0.5, 1), (0.9, 0.1, 3.0, 0.6, 1)]),
 'M': dict(Z=6, chi=1.3, J=0.1, a=1.5, kap=0.05, rc=1.6, gam=0.8, rho=3.0,
           refs=[(0.0, 0.0, 12.0, 0.5, 1), (1.0, -0.2, 10.0, 0.55, 1),
                 (2.0, -0.4, 9.0, 0.6, 3)])}
def par(T, k): return np.array([PAR[t][k] for t in T], float)
def zeta(z, zr, gam): return np.exp(B1 * (1 - np.exp(gam * (1 - zr / z))))
def dzeta(z, zr, gam):
    return -B1 * gam * zr / z**2 * np.exp(gam * (1 - zr / z)) * zeta(z, zr, gam)
def grid(n, scale):
    t, w = np.polynomial.legendre.leggauss(n)
    return scale * (1 + t) / (1 - t), w * 2 * scale / (1 - t)**2
OM, WOM = grid(40, 0.5)

def geom(R):
    d = R[:, None] - R[None]
    n = len(R)
    r = np.sqrt((d**2).sum(-1) + np.eye(n))
    return r, d / r[..., None], 1 - np.eye(n)
def coord(R, T, unlike):
    r, u, off = geom(R)
    rc = par(T, 'rc')[:, None] + par(T, 'rc')[None]
    s = np.array([[1.0 if a == b else unlike for b in T] for a in T]) * off
    x = KCN * (r - rc) / rc
    return (s * 0.5 * erfc(x)).sum(1), -s * KCN / (rc * np.sqrt(np.pi)) * np.exp(-x * x)
def eeq_parts(R, T):
    r, u, off = geom(R)
    a = par(T, 'a'); ga = 1 / np.sqrt(a[:, None]**2 + a[None]**2)
    A = off * erf(ga * r) / r + np.diag(par(T, 'J') + np.sqrt(2 / np.pi) / a)
    dA = off * (2 * ga / np.sqrt(np.pi) * np.exp(-(ga * r)**2) / r - erf(ga * r) / r**2)
    cn, df = coord(R, T, 1.0)
    return A, dA, -par(T, 'chi') + par(T, 'kap') * np.sqrt(cn), cn, df
def bordered(A, rhs, last):
    n = len(A); M = np.ones((n + 1, n + 1)); M[:n, :n] = A; M[n, n] = 0
    s = np.linalg.solve(M, np.append(rhs, last))
    return s[:n], s[n]
def weights(cn, t):
    G, dG = [], []
    for c, _, _, _, ng in PAR[t]['refs']:
        j = np.arange(1, ng + 1); e = np.exp(-B2 * j * (cn - c)**2)
        G.append(e.sum()); dG.append((-2 * B2 * j * (cn - c) * e).sum())
    G, dG = np.array(G), np.array(dG); W = G / G.sum()
    return W, (dG - W * dG.sum()) / G.sum()
def damping(R, T):
    r, u, off = geom(R)
    c = 3 * np.outer(par(T, 'rho'), par(T, 'rho')); r0 = A1 * np.sqrt(c) + A2
    phi = S6 / (r**6 + r0**6) + S8 * c / (r**8 + r0**8)
    dphi = -6 * S6 * r**5 / (r**6 + r0**6)**2 - 8 * S8 * c * r**7 / (r**8 + r0**8)**2
    return phi * off, dphi * off, r0

# ---- definition side: null-space charges, Casimir-Polder quadrature ----
def charges_def(R, T, Q):
    A, _, X, _, _ = eeq_parts(R, T); n = len(T)
    Zb = null_space(np.ones((1, n))); q0 = np.full(n, Q / n)
    return q0 + Zb @ np.linalg.solve(Zb.T @ A @ Zb, Zb.T @ (X - A @ q0))
def c6_def(R, T, q):
    cn, _ = coord(R, T, UNLIKE); al = []
    for i, t in enumerate(T):
        p = PAR[t]; W, _ = weights(cn[i], t)
        al.append(sum(w * zeta(p['Z'] + q[i], p['Z'] + qr, p['gam']) * a0 / (1 + (OM / w0)**2)
                      for w, (_, qr, a0, w0, _) in zip(W, p['refs'])))
    al = np.array(al)
    return 3 / np.pi * (al * WOM) @ al.T
def energy_def(R, T, Q, q=None):
    if q is None: q = charges_def(R, T, Q)
    return -0.5 * (c6_def(R, T, q) * damping(R, T)[0]).sum()
def eeq_energy(R, T, Q, q=None):
    if q is None: q = charges_def(R, T, Q)
    A, _, X, _, _ = eeq_parts(R, T)
    return 0.5 * q @ A @ q - X @ q
def fd(f, x, h=1e-3):
    out = []
    for idx in np.ndindex(x.shape):
        e = np.zeros(x.shape); e[idx] = h
        out.append((8 * (f(x + e) - f(x - e)) - (f(x + 2 * e) - f(x - 2 * e))) / (12 * h))
    out = np.array(out)
    return out.reshape(x.shape + out.shape[1:])

# ---- derived side ----
def analytic(R, T, Q):
    n = len(T); r, u, off = geom(R)
    A, dA, X, cne, dfe = eeq_parts(R, T); q, lam = bordered(A, X, Q)
    cn, dfd = coord(R, T, UNLIKE); phi, dphi, r0 = damping(R, T)
    v, vq, vc, Ws, zs = [], [], [], [], []
    for i, t in enumerate(T):
        p = PAR[t]; W, dW = weights(cn[i], t)
        zr = p['Z'] + np.array([x[1] for x in p['refs']]); z = p['Z'] + q[i]
        ze = zeta(z, zr, p['gam'])
        v.append(W * ze); vq.append(W * dzeta(z, zr, p['gam'])); vc.append(dW * ze)
        Ws.append(W); zs.append(ze)
    c6 = np.zeros((n, n)); g = np.zeros(n); h = np.zeros(n)
    for i in range(n):
        for j in range(n):
            ref = np.array([[1.5 * a[2] * b[2] * a[3] * b[3] / (a[3] + b[3])
                             for b in PAR[T[j]]['refs']] for a in PAR[T[i]]['refs']])
            c6[i, j] = v[i] @ ref @ v[j]
            g[i] -= phi[i, j] * (vq[i] @ ref @ v[j])
            h[i] -= phi[i, j] * (vc[i] @ ref @ v[j])
    y, mu = bordered(A, g, 0.0)
    kx = par(T, 'kap') / (2 * np.sqrt(cne)); tt = y * kx
    pair = lambda w: (w[..., None] * u).sum(1)
    parts = dict(radial=pair(-c6 * dphi), cn=pair((h[:, None] + h[None]) * dfd),
                 coul=pair(-(np.outer(y, q) + np.outer(q, y)) * dA),
                 en=pair((tt[:, None] + tt[None]) * dfe))
    Ai = np.linalg.inv(A); s = Ai.sum(1); K = Ai - np.outer(s, s) / s.sum()
    pu = (kx[:, None] * dfe - dA * q[None])[..., None] * u
    rhs = -pu.copy()
    for i in range(n): rhs[i, i] += pu[i].sum(0)
    dq = np.einsum('ab,bcx->cxa', K, rhs)
    return dict(A=A, dA=dA, X=X, q=q, lam=lam, cn=cn, cne=cne, c6=c6, g=g, h=h, y=y, mu=mu,
                K=K, dq=dq, parts=parts, E=-0.5 * (c6 * phi).sum(), W=Ws, ze=zs, phi=phi,
                r0=r0, kx=kx, dfe=dfe, dfd=dfd, dphi=dphi)

def check(R, T, Q):
    s = analytic(R, T, Q); n = len(T); q = s['q']; p = s['parts']
    Zb = null_space(np.ones((1, n))); red = Zb.T @ s['A'] @ Zb
    s['mineig'] = np.linalg.eigvalsh(red)[0]
    assert s['mineig'] > 0
    full = lambda x: np.append(x, Q - x.sum())
    opt = minimize(lambda x: eeq_energy(R, T, Q, full(x)), np.zeros(n - 1), method='BFGS',
                   options=dict(gtol=1e-8))
    assert abs(full(opt.x) - q).max() < 1e-5
    assert abs(s['K'] - Zb @ np.linalg.inv(red) @ Zb.T).max() < 1e-12
    assert abs(c6_def(R, T, q) / s['c6'] - 1).max() < 1e-11
    assert abs(fd(lambda x: charges_def(x, T, Q), R) - s['dq']).max() < 1e-8
    assert abs(fd(lambda x: energy_def(R, T, Q, x), q) - s['g']).max() < 1e-10
    relaxed = fd(lambda x: energy_def(x, T, Q), R)
    frozen = fd(lambda x: energy_def(x, T, Q, q), R)
    resp = p['coul'] + p['en']
    s['err'] = abs(relaxed - sum(p.values())).max(); s['fd'] = relaxed; s['resp'] = resp
    assert s['err'] < 1e-10
    assert abs(frozen - p['radial'] - p['cn']).max() < 1e-10
    assert abs(relaxed - frozen - resp).max() < 1e-10
    assert abs(s['dq'] @ s['g'] - resp).max() < 1e-14
    for k in ('coul', 'en'):   # leaving out either response part spoils the gradient
        assert abs(relaxed - sum(p.values()) + p[k]).max() > 1e-7
    assert abs(bordered(s['A'], s['g'] + 0.37, 0.0)[0] - s['y']).max() < 1e-13
    s['dEdQ'] = fd(lambda x: energy_def(R, T, x[0]), np.array([Q]))[0]
    assert abs(s['dEdQ'] - s['mu']) < 1e-10
    s['eeq_resp'] = abs(fd(lambda x: eeq_energy(x, T, Q), R)
                        - fd(lambda x: eeq_energy(x, T, Q, q), R)).max()
    assert s['eeq_resp'] < 1e-9   # EEQ energy is stationary in q
    return s

# ---- scaling function: saturation law, slope, limits ----
mp.mp.dps = 40
for gam, zr in ((1.0, 1.1), (0.8, 5.6)):
    for uend in (15.0, 0.05):
        sol = solve_ivp(lambda u, l: gam * (B1 - l), (1.0, uend), [0.0], rtol=1e-11, atol=1e-12)
        assert abs(sol.y[0, -1] - np.log(zeta(zr / uend, zr, gam))) < 1e-8
    zm = lambda z: mp.exp(B1 * (1 - mp.exp(gam * (1 - zr / z))))
    for z in (0.3 * zr, zr, 1.7 * zr):
        assert abs(float(mp.diff(zm, z)) / dzeta(z, zr, gam) - 1) < 1e-10
    assert abs(float(mp.diff(lambda s: mp.log(zm(mp.exp(s))), mp.log(zr))) + B1 * gam) < 1e-10
    assert np.all(np.diff(zeta(np.linspace(0.1, 20, 400) * zr, zr, gam)) < 0)
    assert abs(zeta(0.01 * zr, zr, gam) - np.exp(B1)) < 1e-12
    assert abs(float(mp.diff(zm, 0.01 * zr))) < 1e-25
    assert abs(zeta(1e9, zr, gam) / np.exp(B1 * (1 - np.exp(gam))) - 1) < 1e-6

# ---- Gaussian Coulomb matrix against two-centre integrals from libcint ----
Rd = 2.2; Td = ['L', 'M']; Xd = np.array([[0, 0, Rd], [0, 0, 0.0]])
ex = 1 / par(Td, 'a')**2
m2 = gto.M(atom=[['H1', (0, 0, Rd)], ['H2', (0, 0, 0)]], unit='Bohr', verbose=0,
           basis={'H1': [[0, [ex[0], 1.0]]], 'H2': [[0, [ex[1], 1.0]]]})
tot = (2 * ex / np.pi)**0.75 * (np.pi / ex)**1.5
coul = m2.intor('int2c2e') / np.outer(tot, tot)
assert abs(coul + np.diag(par(Td, 'J')) - eeq_parts(Xd, Td)[0]).max() < 1e-10
# slope of sqrt(CN') dies at long range
far = np.array([[0, 0, 6.0], [0, 0, 0.0]]); cf, dff = coord(far, Td, 1.0)
slope = float(mp.diff(lambda r: mp.sqrt(mp.erfc(KCN * (r - 2.4) / 2.4) / 2), 6.0))
assert abs(dff[0, 1] / (2 * np.sqrt(cf[0])) / slope - 1) < 1e-8 and abs(slope) < 1e-20

# ---- diatomic and cluster ----
d = check(Xd, Td, 0.0)
D = d['A'][0, 0] + d['A'][1, 1] - 2 * d['A'][0, 1]
dX = d['kx'] * d['dfe'][0, 1]
q1 = (d['X'][0] - d['X'][1]) / D
dq1 = (dX[0] - dX[1] + 2 * d['dA'][0, 1] * q1) / D
assert abs(q1 - charges_def(Xd, Td, 0.0)[0]) < 1e-13
assert abs(dq1 - fd(lambda x: charges_def(x, Td, 0.0), Xd)[0, 2, 0]) < 1e-8
assert abs((d['g'][0] - d['g'][1]) * dq1 - d['resp'][0, 2]) < 1e-14
Tc = ['M', 'L', 'L', 'M', 'L']
Xc = np.array([[0, 0, 0], [2.1, 0, 0.2], [-0.6, 2.2, 0], [1.0, 0.5, 5.5], [1.5, -1.2, 4.2]])
cl = [check(Xc, Tc, Q) for Q in (0.0, 1.0)]

# ---- H (one electron) and H- (RHF + TDHF) ----
exps = 0.003 * 2.2**np.arange(14)
mol = gto.M(atom='H 0 0 0', charge=-1, spin=0, verbose=0,
            basis={'H': [[l, [e, 1.0]] for l in (0, 1) for e in exps]})
S, Tk, Vn = mol.intor('int1e_ovlp'), mol.intor('int1e_kin'), mol.intor('int1e_nuc')
zop = mol.intor('int1e_r')[2]; nao = mol.nao
eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), nao).reshape(-1, nao)
def jk(c):
    half = (eri @ c).reshape(nao, nao, nao)
    return half @ c, np.einsum('abc,b->ac', half, c)
sw, sv = np.linalg.eigh(S); Shalf = sv * np.sqrt(sw) @ sv.T; Sinv = sv / np.sqrt(sw) @ sv.T
def rhf2(h, c):
    J, K = jk(c); E = 2 * c @ h @ c + c @ J @ c
    for it in range(40):
        V = Sinv @ null_space((Shalf @ c)[None]); eps = c @ (h + J) @ c
        gr = V.T @ (h + J) @ c
        ApB = V.T @ (h + J + 2 * K - eps * S) @ V
        AmB = V.T @ (h + J - eps * S) @ V
        if np.linalg.norm(gr) < 1e-9: break
        w, U = np.linalg.eigh(ApB)
        step = -V @ (U @ (U.T @ gr / np.maximum(abs(w), 0.02)))
        for k in range(20):
            cn_ = c + step * 0.5**k; cn_ = cn_ / np.sqrt(cn_ @ S @ cn_)
            Jn, Kn = jk(cn_); En = 2 * cn_ @ h @ cn_ + cn_ @ Jn @ cn_
            if En <= E + 1e-12: break
        c, J, K, E = cn_, Jn, Kn, En
    assert np.linalg.norm(gr) < 1e-7
    return c, E, eps, V, ApB, AmB
e1, c1 = eigh(Tk + Vn, S); wn = e1[1:] - e1[0]; fn = 2 * wn * (c1[:, 1:].T @ zop @ c1[:, 0])**2
alH = lambda w: (fn / (wn**2 + w * w)).sum()
c, Em, eps, V, ApB, AmB = rhf2(Tk + Vn, eigh(Tk + 11 / 16 * Vn, S)[1][:, 0])
dv = V.T @ zop @ c; AmBi = np.linalg.inv(AmB)
alM = lambda w: 4 * dv @ np.linalg.solve(ApB + w * w * AmBi, dv)
F = 1e-4; cF = rhf2(Tk + Vn + F * zop, c)[0]; al_ff = -2 * cF @ zop @ cF / F
assert abs(alH(0) / 4.5 - 1) < 5e-3          # closed-form hydrogen value 9/2
assert abs(al_ff / alM(0) - 1) < 1e-3        # finite field; residual of order F^2
assert abs(900 * alH(30) - 1) < 1e-2 and abs(900 * alM(30) - 2) < 2e-2   # sum rule
ratio = [alM(w) / alH(w) for w in (0, 0.5, 30)]
assert ratio[0] > ratio[1] > ratio[2] and abs(ratio[2] - 2) < 3e-2
om, wo = grid(80, 0.2)
aH = np.array([alH(w) for w in om]); aM = np.array([alM(w) for w in om])
c6H, c6M = 3 / np.pi * (wo * aH * aH).sum(), 3 / np.pi * (wo * aM * aM).sum()
london = 1.5 * (np.outer(fn / wn, fn / wn) / (wn[:, None] + wn[None])).sum()
assert abs(c6H / london - 1) < 1e-5
assert c6M < 0.7 * ratio[0]**2 * c6H

fm = lambda x, f='.6f': ' '.join(format(v, f) for v in np.ravel(x))
print(f'b1={B1} b2={B2} k={KCN} unlike factor={UNLIKE} s6={S6} s8={S8} a1={A1} a2={A2} bohr')
for t in 'LM':
    print(t, {k: v for k, v in PAR[t].items() if k != 'refs'}, '(a.u.)')
    print(t, 'refs (CN,q,alpha0,omega0,Ng):', PAR[t]['refs'])
print('zeta upper limit exp(b1) =', fm(np.exp(B1), '.4f'))
print('zeta lower limits L, M =', fm(np.exp(B1 * (1 - np.exp(par(Td, 'gam')))), '.5f'))
print('log slope -b1*gam at reference L, M =', fm(-B1 * par(Td, 'gam'), '.2f'))
print(f'--- diatomic LM, R = {Rd} bohr, Q = 0 ---')
print("CN' (EEQ), dCN'/dR [1/bohr] =", fm([d['cne'][0], d['dfe'][0, 1]]))
print('CN (weights), dCN/dR [1/bohr] =', fm([d['cn'][0], d['dfd'][0, 1]]))
print('A_LL, A_MM, A_LM [Eh/e^2] =', fm([d['A'][0, 0], d['A'][1, 1], d['A'][0, 1]]))
print('dA_LM/dR [Eh/e^2/bohr], D [Eh/e^2] =', fm([d['dA'][0, 1], D]))
print('X_L, X_M, lambda [Eh/e] =', fm([*d['X'], d['lam']]))
print('dX_L/dR, dX_M/dR [Eh/e/bohr] =', fm(dX))
print('q_L, q_M [e] =', fm(d['q']))
print('dq_L/dR [e/bohr] =', fm(dq1))
print('W(L) =', fm(d['W'][0]), ' zeta(L) =', fm(d['ze'][0]))
print('W(M) =', fm(d['W'][1]), ' zeta(M) =', fm(d['ze'][1]))
print('C6_LM [Eh bohr^6] =', fm(d['c6'][0, 1]))
print('C6_LM at q=0 [Eh bohr^6] =', fm(c6_def(Xd, Td, np.zeros(2))[0, 1]))
print('R0 [bohr] =', fm(d['r0'][0, 1]))
print('Phi [bohr^-6], dPhi/dR [bohr^-7] =', fm([d['phi'][0, 1], d['dphi'][0, 1]], '.6e'))
print('E [Eh] =', fm(d['E'], '.6e'))
print('g_L, g_M [Eh/e] =', fm(d['g'], '.6e'))
print('dE/dCN_L, dE/dCN_M [Eh] =', fm(d['h'], '.6e'))
print('y_L, y_M [e] =', fm(d['y'], '.6e'))
print('mu, finite-difference dE/dQ [Eh/e] =', fm([d['mu'], d['dEdQ']], '.6e'))
for k in ('radial', 'cn', 'coul', 'en'):
    print(f'dE/dR part {k} [Eh/bohr] =', fm(d['parts'][k][0, 2], '.6e'))
gt = sum(d['parts'].values())[0, 2]
print('dE/dR response [Eh/bohr], [eV/A] =', fm([d['resp'][0, 2], d['resp'][0, 2] * EV_ANG], '.6e'))
print('dE/dR total [Eh/bohr], [eV/A] =', fm([gt, gt * EV_ANG], '.6e'))
print('dE/dR finite difference [Eh/bohr] =', fm(d['fd'][0, 2], '.6e'))
print('--- cluster', ''.join(Tc), 'xyz [bohr]:', Xc.tolist())
for Q, s in zip((0, 1), cl):
    print(f'Q={Q}: q [e] =', fm(s['q'], '.4f'), ' min eig ZAZ [Eh/e^2] =', fm(s['mineig'], '.4f'))
    print(f'Q={Q}: E [Eh], mu [Eh/e] =', fm([s['E'], s['mu']], '.5e'))
    print(f'Q={Q}: norms radial, cn, coul, en [Eh/bohr] =',
          fm([np.linalg.norm(s['parts'][k]) for k in ('radial', 'cn', 'coul', 'en')], '.3e'))
    print(f'Q={Q}: norms response, total [Eh/bohr] =',
          fm([np.linalg.norm(s['resp']), np.linalg.norm(s['fd'])], '.3e'))
    print(f'Q={Q}: max error, EEQ-energy response [Eh/bohr] =', fm([s['err'], s['eeq_resp']], '.1e'))
print('--- H and H-: 14 s + 14 p exponents 0.003*2.2^k bohr^-2 ---')
print('E(H), E_RHF(H-), eps(H-) [Eh] =', fm([e1[0], Em, eps], '.5f'))
print('alpha(0) H, H- TDHF, H- finite field [bohr^3] =', fm([alH(0), alM(0), al_ff], '.3f'))
print('w^2 alpha(iw) at w=30 Eh, H and H- =', fm([900 * alH(30), 900 * alM(30)], '.4f'))
print('alpha ratio H-/H at w = 0, 0.5, 30 Eh =', fm(ratio, '.3f'))
print('C6(H,H), C6(H-,H-) [Eh bohr^6] =', fm([c6H, c6M], '.3f'))
print('static ratio^2 * C6(H,H) [Eh bohr^6] =', fm(ratio[0]**2 * c6H, '.1f'))
print('overestimate factor =', fm(ratio[0]**2 * c6H / c6M, '.2f'))
print('success')
```

It prints:

```
b1=3.0 b2=6.0 k=7.5 unlike factor=0.9 s6=1.0 s8=1.0 a1=0.4 a2=4.5 bohr
L {'Z': 1, 'chi': 1.0, 'J': -0.2, 'a': 0.6, 'kap': 0.1, 'rc': 0.8, 'gam': 1.0, 'rho': 2.0} (a.u.)
L refs (CN,q,alpha0,omega0,Ng): [(0.0, 0.0, 5.0, 0.5, 1), (0.9, 0.1, 3.0, 0.6, 1)]
M {'Z': 6, 'chi': 1.3, 'J': 0.1, 'a': 1.5, 'kap': 0.05, 'rc': 1.6, 'gam': 0.8, 'rho': 3.0} (a.u.)
M refs (CN,q,alpha0,omega0,Ng): [(0.0, 0.0, 12.0, 0.5, 1), (1.0, -0.2, 10.0, 0.55, 1), (2.0, -0.4, 9.0, 0.6, 3)]
zeta upper limit exp(b1) = 20.0855
zeta lower limits L, M = 0.00577 0.02531
log slope -b1*gam at reference L, M = -3.00 -2.40
--- diatomic LM, R = 2.2 bohr, Q = 0 ---
CN' (EEQ), dCN'/dR [1/bohr] = 0.811620 -1.192968
CN (weights), dCN/dR [1/bohr] = 0.730458 -1.073671
A_LL, A_MM, A_LM [Eh/e^2] = 1.129808 0.631923 0.429943
dA_LM/dR [Eh/e^2/bohr], D [Eh/e^2] = -0.145729 0.901845
X_L, X_M, lambda [Eh/e] = -0.909910 -1.254955 -1.177678
dX_L/dR, dX_M/dR [Eh/e/bohr] = -0.066210 -0.033105
q_L, q_M [e] = 0.382599 -0.382599
dq_L/dR [e/bohr] = -0.160356
W(L) = 0.046135 0.953865  zeta(L) = 0.384270 0.506437
W(M) = 0.059212 0.940696 0.000092  zeta(M) = 1.172443 1.080051 0.992584
C6_LM [Eh bohr^6] = 7.213707
C6_LM at q=0 [Eh bohr^6] = 16.170225
R0 [bohr] = 6.197056
Phi [bohr^-6], dPhi/dR [bohr^-7] = 2.589384e-05 -1.035950e-07
E [Eh] = -1.867906e-04
g_L, g_M [Eh/e] = 3.951142e-04 8.031560e-05
dE/dCN_L, dE/dCN_M [Eh] = 1.362576e-05 2.937851e-05
y_L, y_M [e] = 3.490606e-04 -3.490606e-04
mu, finite-difference dE/dQ [Eh/e] = 1.508190e-04 1.508190e-04
dE/dR part radial [Eh/bohr] = 7.473041e-07
dE/dR part cn [Eh/bohr] = -4.617244e-05
dE/dR part coul [Eh/bohr] = -3.892424e-05
dE/dR part en [Eh/bohr] = -1.155562e-05
dE/dR response [Eh/bohr], [eV/A] = -5.047986e-05 -2.595779e-03
dE/dR total [Eh/bohr], [eV/A] = -9.590500e-05 -4.931633e-03
dE/dR finite difference [Eh/bohr] = -9.590500e-05
--- cluster MLLML xyz [bohr]: [[0.0, 0.0, 0.0], [2.1, 0.0, 0.2], [-0.6, 2.2, 0.0], [1.0, 0.5, 5.5], [1.5, -1.2, 4.2]]
Q=0: q [e] = -0.6418 0.3676 0.3548 -0.4491 0.3686  min eig ZAZ [Eh/e^2] = 0.2974
Q=0: E [Eh], mu [Eh/e] = -1.92758e-03 6.70625e-04
Q=0: norms radial, cn, coul, en [Eh/bohr] = 4.473e-04 1.426e-03 1.039e-04 1.889e-05
Q=0: norms response, total [Eh/bohr] = 1.217e-04 1.501e-03
Q=0: max error, EEQ-energy response [Eh/bohr] = 2.8e-12 2.8e-13
Q=1: q [e] = -0.3402 0.4684 0.4787 -0.0620 0.4551  min eig ZAZ [Eh/e^2] = 0.2974
Q=1: E [Eh], mu [Eh/e] = -1.38117e-03 4.41115e-04
Q=1: norms radial, cn, coul, en [Eh/bohr] = 3.262e-04 1.030e-03 4.608e-05 1.066e-05
Q=1: norms response, total [Eh/bohr] = 5.624e-05 1.055e-03
Q=1: max error, EEQ-energy response [Eh/bohr] = 2.1e-12 3.3e-13
--- H and H-: 14 s + 14 p exponents 0.003*2.2^k bohr^-2 ---
E(H), E_RHF(H-), eps(H-) [Eh] = -0.49998 -0.48791 -0.04622
alpha(0) H, H- TDHF, H- finite field [bohr^3] = 4.501 91.418 91.423
w^2 alpha(iw) at w=30 Eh, H and H- = 0.9989 1.9990
alpha ratio H-/H at w = 0, 0.5, 30 Eh = 20.312 3.081 2.001
C6(H,H), C6(H-,H-) [Eh bohr^6] = 6.501 648.652
static ratio^2 * C6(H,H) [Eh bohr^6] = 2682.0
overestimate factor = 4.13
success
```
